# Overlap of PAW valence states with frozen core orbitals: verification in Python

```python
"""Overlap of PAW-reconstructed valence states with frozen cores (l=1, V-like model).
Tested: levels (shooting vs finite differences); Wronskian formula vs quadrature;
S=<c|psi> from the PAW map vs tail formula vs <c|dV|psi>/(eps-eps_c); the split for
incomplete projectors; S=0 for a confined core and failure when an assumption is
dropped; the neighbour-sphere term; orthogonality to the relaxed core.
Internally lengths are in a0=hbar^2/(m e^2) and energies in e^2/a0."""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants as pc

EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10
Z, DS, HS, RC, AMP, BW, DNB, E2 = 23, 1.0, 3.6, 2.3, 0.3, 2.5, 4.95, 0.5
R0, RMAX = 1e-5, 40.0

def v_atom(r):
    return -(1 + (Z - 1) / (HS * (np.exp(r / DS) - 1) + 1)) / r
def d_v(r):
    s = np.maximum(r - RC, 0.0) / BW
    return -AMP * s * s * np.exp(2 * (1 - s))
def v_env(r):
    return v_atom(r) + d_v(r)

def shoot(v, eps, ra, rb, dense=False):
    # u = sqrt(r) w(x), x = ln r, w'' = (9/4 + 2 r^2 (V - eps)) w
    F = lambda x: 2.25 + 2 * np.exp(2 * x) * (v(np.exp(x)) - eps)
    y0 = [1.0, 1.5 - Z * ra / 2] if ra < rb else [1.0, -np.sqrt(F(np.log(ra)))]
    return solve_ivp(lambda x, y: [y[1], F(x) * y[0]], (np.log(ra), np.log(rb)), y0,
                     method="DOP853", rtol=1e-11, atol=1e-12, dense_output=dense)
def to_u(y, r):
    return np.array([np.sqrt(r) * y[0], (0.5 * y[0] + y[1]) / np.sqrt(r)])

def panels(edges, n=10):
    t, g = np.polynomial.legendre.leggauss(n)
    mid, half = (edges[1:] + edges[:-1]) / 2, (edges[1:] - edges[:-1]) / 2
    return (mid[:, None] + half[:, None] * t).ravel(), (half[:, None] * g).ravel()
r, wt = panels(np.concatenate([np.geomspace(R0, RC, 41), np.geomspace(RC, RMAX, 61)[1:]]))
ins = r < RC
dot = lambda f, g: np.sum(wt * f * g)
d_in = lambda f, g: np.sum((wt * f * g)[ins])
d_out = lambda f, g: np.sum((wt * f * g)[~ins])

def fd_levels(v, n=4000):
    x = np.linspace(np.log(1e-3), np.log(RMAX), n + 2)[1:-1]
    h, q = x[1] - x[0], np.exp(x)
    return eigh_tridiagonal((2 / h**2 + 2.25) / (2 * q * q) + v(q),
                            -1 / (2 * h**2 * q[1:] * q[:-1]), eigvals_only=True,
                            select="i", select_range=(0, 2), tol=1e-10)

def bound_state(v, guess, rm):
    rend = min(RMAX, RC + 40 / np.sqrt(-2 * guess))
    def mismatch(e):
        a, b = shoot(v, e, R0, rm).y[:, -1], shoot(v, e, rend, rm).y[:, -1]
        return (a[0] * b[1] - a[1] * b[0]) / np.hypot(*a) / np.hypot(*b)
    eps = brentq(mismatch, 1.01 * guess, 0.99 * guess, xtol=1e-13, rtol=1e-14)
    assert abs(eps / guess - 1) < 1e-3      # finite-difference error: inner wall of the grid (main part for 2p) and step h
    o, i = shoot(v, eps, R0, rm, True), shoot(v, eps, rend, rm, True)
    scale = o.y[:, -1] @ i.y[:, -1] / (i.y[:, -1] @ i.y[:, -1])
    def raw(q):
        q = np.atleast_1d(q)
        yo = o.sol(np.log(np.clip(q, R0, rm)))
        yi = scale * i.sol(np.log(np.clip(q, rm, rend)))
        return to_u(np.where(q <= rm, yo, np.where(q <= rend, yi, 0.0)), q)
    norm = np.sqrt(dot(raw(r)[0], raw(r)[0]))
    return eps, (lambda q: raw(q) / norm)

def pseudize(u, edge, eps):
    n = np.array([2, 4, 6])
    M = np.array([RC**n, n * RC**(n - 1), n * (n - 1) * RC**(n - 2)])
    c = np.linalg.solve(M, [edge[0], edge[1], (2 / RC**2 + 2 * (v_atom(RC) - eps)) * edge[0]])
    return np.where(ins, sum(ck * r**k for ck, k in zip(c, n)), u)

def paw_set(energies):
    phi, smooth, edges = [], [], []
    for e in energies:
        sol = shoot(v_atom, e, R0, RMAX, True).sol
        u = to_u(sol(np.log(r)), r)[0]
        nrm = np.sqrt(d_in(u, u))            # unit norm inside the sphere
        phi.append(u / nrm); edges.append(to_u(sol(np.log(RC)), RC) / nrm)
        smooth.append(pseudize(phi[-1], edges[-1], e))
    phi, smooth = np.array(phi), np.array(smooth)
    chi = np.where(ins, (1 - (r / RC)**2)**2 * smooth, 0.0)
    proj = np.linalg.solve(np.array([[d_in(a, b) for b in smooth] for a in chi]), chi)
    assert np.allclose([[d_in(p, s) for s in smooth] for p in proj], np.eye(2), atol=1e-9)
    return phi, smooth, proj, edges
def reconstruct(pt, phi, smooth, proj):
    P = np.array([d_in(p, pt) for p in proj])
    return pt + P @ (phi - smooth), P

ga, ge = fd_levels(v_atom), fd_levels(v_env)
cores = {"2p": bound_state(v_atom, ga[0], 0.3), "3p": bound_state(v_atom, ga[1], 1.0)}
e4p = bound_state(v_atom, ga[2], RC)[0]
ev, fpsi = bound_state(v_env, ge[2], RC)
psi = fpsi(r)[0]
pt = pseudize(psi, fpsi(RC)[:, 0], ev)
phiA, smA, prA, edA = paw_set([ev, E2])
phiB, smB, prB, edB = paw_set([e4p, E2])
recA, PA = reconstruct(pt, phiA, smA, prA)
recB, PB = reconstruct(pt, phiB, smB, prB)
assert abs(PA[1]) < 1e-7 and np.max(abs(recA - psi)) < 1e-7   # set A is complete

print(f"a0 = {ANG:.6f} A, e^2/a0 = {EV:.5f} eV, hbar^2/2m = {EV*ANG**2/2:.5f} eV A^2")
print(f"inputs: Z = {Z}, d = {DS} a0, H = {HS}, r_c = {RC} a0 = {RC*ANG:.4f} A")
print(f"inputs: A = {AMP} e^2/a0 = {AMP*EV:.3f} eV, b = {BW} a0 = {BW*ANG:.4f} A")
print(f"inputs: neighbour {DNB} a0 = {DNB*ANG:.4f} A, eps_2 = {E2} e^2/a0 = {E2*EV:.3f} eV")
print(f"atomic 4p = {e4p:.6f} e^2/a0 = {e4p*EV:.4f} eV (FD {ga[2]*EV:.4f} eV)")
print(f"valence eps = {ev:.6f} e^2/a0 = {ev*EV:.4f} eV (FD {ge[2]*EV:.4f} eV)")
print(f"set A: P_1 = {PA[0]:.6f}, |P_2| = {abs(PA[1]):.0e}; <psi|psi>_in = {d_in(psi, psi):.6f}")
print(f"set B: P_1 = {PB[0]:.6f}, P_2 = {PB[1]:.6f}")
print(f"phi_1(r_c) = {edA[0][0]:.6f} a0^-1/2, phi_1'(r_c) = {edA[0][1]:.6f} a0^-3/2")
nv = np.sqrt(dot(d_v(r) * psi, d_v(r) * psi))
print(f"||dV psi|| = {nv:.6f} e^2/a0 = {nv*EV:.4f} eV")
S = {}
for k, (name, (ec, fc)) in enumerate(cores.items()):
    c, (uc, duc) = fc(r)[0], fc(RC)[:, 0]
    wron = lambda ed, e: (ed[0] * duc - uc * ed[1]) / (2 * (e - ec))
    for ph, ed, e in zip([*phiA, *phiB], edA + edB, [ev, E2, e4p, E2]):
        assert abs(dot(c, ph)) < 1e-8                          # assumption A
        assert abs(d_in(c, ph) - wron(ed, e)) < 1e-8
        assert abs(-d_out(c, ph) / wron(ed, e) - 1) < 1e-5
    direct, tail = dot(c, recA), d_out(c, recA - PA[0] * phiA[0])
    mat, Q, W = dot(c, d_v(r) * psi), d_out(c, c), wron(edA[0], ev)
    assert abs(direct - tail) < 2e-8 and abs(tail * (ev - ec) / mat - 1) < 1e-4
    assert abs(direct - dot(c, pt - PA @ smA)) < 2e-8          # compact form
    bound = np.sqrt(Q) * nv / (ev - ec)
    assert abs(tail) <= bound
    inc, tl = d_in(c, pt - PB @ smB), d_out(c, recB - PB @ phiB)
    assert abs(dot(c, recB) - inc - tl) < 5e-8
    S[name] = tail
    print(f"{name}: eps_c = {ec:.6f} e^2/a0 = {ec*EV:.4f} eV (FD {ga[k]*EV:.3f} eV)")
    print(f"{name}: kappa = {np.sqrt(-2*ec):.4f} 1/a0, eps-eps_c = {(ev-ec)*EV:.4f} eV, Q_out = {Q:.4e}")
    print(f"{name}: u_c(r_c) = {uc:.5e} a0^-1/2, u_c'(r_c) = {duc:.5e} a0^-3/2")
    print(f"{name}: W_1 = {W:.5e}, quadrature -<c|phi_1>_out = {-d_out(c, phiA[0]):.5e}")
    print(f"{name}: <c|psi>_out = {d_out(c, psi):.5e}, W_1 P_1 = {W*PA[0]:.5e}")
    print(f"{name}: S tail = {tail:.5e}, S direct = {direct:.9f}")
    print(f"{name}: <c|dV|psi> = {mat*EV:.5e} eV, ratio S = {mat/(ev-ec):.5e}, bound {bound:.3e}")
    print(f"{name} set B: S = {dot(c, recB):.5e}, in = {inc:.5e}, out = {tl:.5e}")

# confined core: cut-off 3p, partial waves orthogonalized to it
f3p = cores["3p"][1]
c3 = f3p(r)[0]
cc = np.where(ins, c3 * (1 - np.minimum(r / RC, 1)**8)**2, 0.0)
cc /= np.sqrt(dot(cc, cc))
phiO = np.array([p - cc * dot(cc, p) for p in phiB])
full = np.where(ins, 0.7 * smB[0] - 0.4 * smB[1], psi)         # complete inside
s_ok = dot(cc, reconstruct(full, phiO, smB, prB)[0])
s_noA = dot(cc, reconstruct(full, phiB, smB, prB)[0])
s_noB = dot(cc, reconstruct(pt, phiO, smB, prB)[0])
assert abs(s_ok) < 1e-10 and abs(s_noA) > 1e-6 and abs(s_noB) > 1e-7 and abs(S["3p"]) > 1e-6
print(f"confined core, P = (0.7, -0.4): |S| = {abs(s_ok):.0e} with A, B, C")
print(f"A dropped: S = {s_noA:.4e}; B dropped: S = {s_noB:.4e}; C dropped: S = {S['3p']:.4e}")

# neighbour sphere on the z axis, p_z on both atoms
mu, wm = np.polynomial.legendre.leggauss(24)
s, ws = r[ins][:, None], wt[ins][:, None]
ra = np.sqrt(DNB**2 + s * s + 2 * DNB * s * mu)
ca = f3p(ra.ravel())[0].reshape(ra.shape) / ra * (DNB + s * mu) / ra
Qb = 1.5 * np.sum(ws * wm * s * s * ca * ca)
q, wq = panels(np.linspace(DNB - RC, DNB + RC, 21))            # a-centred: spherical caps
Qb_caps = np.sum(wq * f3p(q)[0]**2 * (1 - ((q * q + DNB**2 - RC**2) / (2 * q * DNB))**3) / 2)
assert abs(Qb / Qb_caps - 1) < 1e-6
du = phiA[0] - smA[0]
nb, ndu = 1.5 * np.sum(ws * wm * s * du[ins][:, None] * mu * ca), np.sqrt(d_in(du, du))
assert abs(nb) <= np.sqrt(Qb) * ndu
print(f"neighbour: Q_b = {Qb:.4e}, ||phi_1 - smooth phi_1|| = {ndu:.5f}")
print(f"neighbour: <3p|phi^b - smooth phi^b> = {nb:.4e}, bound {np.sqrt(Qb)*ndu:.3e}")

# relaxed 3p core
er, fr = bound_state(v_env, ge[1], 1.0)
cr = fr(r)[0]
first = dot(c3, d_v(r) * c3)
assert abs(dot(cr, recA)) < 2e-8 and abs(dot(cr - c3, psi) + S["3p"]) < 3e-8
assert abs((er - cores["3p"][0]) / first - 1) < 0.1            # first order in dV only
print(f"relaxed 3p: shift = {(er-cores['3p'][0])*EV:.5f} eV, first order {first*EV:.5f} eV")
print(f"relaxed 3p: |<c_rel|psi>| = {abs(dot(cr, recA)):.0e}, ||c_rel - c|| = {np.sqrt(dot(cr-c3, cr-c3)):.4e}")
print(f"relaxed 3p: -<c_rel - c|psi> = {-dot(cr - c3, psi):.5e}, S^2 = {S['3p']**2:.3e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
a0 = 0.529177 A, e^2/a0 = 27.21139 eV, hbar^2/2m = 3.80998 eV A^2
inputs: Z = 23, d = 1.0 a0, H = 3.6, r_c = 2.3 a0 = 1.2171 A
inputs: A = 0.3 e^2/a0 = 8.163 eV, b = 2.5 a0 = 1.3229 A
inputs: neighbour 4.95 a0 = 2.6194 A, eps_2 = 0.5 e^2/a0 = 13.606 eV
atomic 4p = -0.152258 e^2/a0 = -4.1432 eV (FD -4.1431 eV)
valence eps = -0.355536 e^2/a0 = -9.6746 eV (FD -9.6746 eV)
set A: P_1 = 0.187202, |P_2| = 6e-13; <psi|psi>_in = 0.035045
set B: P_1 = 0.231996, P_2 = -0.048374
phi_1(r_c) = 1.394643 a0^-1/2, phi_1'(r_c) = 1.088250 a0^-3/2
||dV psi|| = 0.237879 e^2/a0 = 6.4730 eV
2p: eps_c = -19.127698 e^2/a0 = -520.4912 eV (FD -520.486 eV)
2p: kappa = 6.1851 1/a0, eps-eps_c = 510.8166 eV, Q_out = 3.8185e-11
2p: u_c(r_c) = 2.15991e-05 a0^-1/2, u_c'(r_c) = -1.31837e-04 a0^-3/2
2p: W_1 = -5.52335e-06, quadrature -<c|phi_1>_out = -5.52335e-06
2p: <c|psi>_out = 1.03315e-06, W_1 P_1 = -1.03398e-06
2p: S tail = -8.39592e-10, S direct = -0.000000001
2p: <c|dV|psi> = -4.28877e-07 eV, ratio S = -8.39592e-10, bound 7.830e-08
2p set B: S = 2.54804e-05, in = 2.54600e-05, out = 2.04249e-08
3p: eps_c = -1.817288 e^2/a0 = -49.4509 eV (FD -49.450 eV)
3p: kappa = 1.9065 1/a0, eps-eps_c = 39.7763 eV, Q_out = 9.1143e-03
3p: u_c(r_c) = -1.76122e-01 a0^-1/2, u_c'(r_c) = 2.92642e-01 a0^-3/2
3p: W_1 = 2.05163e-01, quadrature -<c|phi_1>_out = 2.05163e-01
3p: <c|psi>_out = -3.61519e-02, W_1 P_1 = 3.84070e-02
3p: S tail = 2.25509e-03, S direct = 0.002255088
3p: <c|dV|psi> = 8.96991e-02 eV, ratio S = 2.25509e-03, bound 1.554e-02
3p set B: S = -2.37298e-03, in = -9.55544e-05, out = -2.27743e-03
confined core, P = (0.7, -0.4): |S| = 2e-16 with A, B, C
A dropped: S = 1.2423e-01; B dropped: S = -2.5008e-05; C dropped: S = 2.2551e-03
neighbour: Q_b = 1.4265e-04, ||phi_1 - smooth phi_1|| = 0.69462
neighbour: <3p|phi^b - smooth phi^b> = -7.9238e-04, bound 8.296e-03
relaxed 3p: shift = -0.00826 eV, first order -0.00786 eV
relaxed 3p: |<c_rel|psi>| = 2e-12, ||c_rel - c|| = 2.9496e-03
relaxed 3p: -<c_rel - c|psi> = 2.25509e-03, S^2 = 5.085e-06
ALL CHECKS PASSED
```
